# Batching RI-MP2 over occupied orbitals under a fixed memory limit: test program

```python
# Result under test: RI-MP2 batched over occupied orbitals with m memory slots.
# A slab is B[i] (v virtuals x X auxiliary functions, 8-byte reals) on disk.
# Hold b slabs, stream the later ones through c slots, and keep the last
# streamed slabs for the next batch. The best split is b = m-1, c = 1, with
#   reads = o + q*d - b*q*(q-1)/2,  d = o-m > 0,  q = ceil(d/b),
# and any whole-slab schedule needs at least o + d*(d+1)/(2*(m-1)) reads.
# o: occupied orbitals; M: memory in GB; two v x v work arrays are included.
from itertools import combinations
from math import ceil
import numpy as np
import scipy.linalg as sla
from pyscf import gto, scf, mp, df


class SlabMemory:
    """Fixed pool of slots; reading with no free slot raises an error."""

    def __init__(self, slots, disk=None):
        self.free = list(range(slots))
        self.where = {}
        self.reads = 0
        self.disk = disk
        if disk is not None:
            self.pool = np.empty((slots,) + disk.shape[1:])

    def read(self, i):
        slot = self.free.pop()
        self.where[i] = slot
        self.reads += 1
        if self.disk is not None:
            self.pool[slot] = self.disk[i]

    def drop(self, i):
        self.free.append(self.where.pop(i))

    def slab(self, i):
        return self.pool[self.where[i]]


def run_batches(o, b, c, memory=None, pair=None):
    """Carry out the batched loop and return the counted slab reads."""
    if memory is None:
        memory = SlabMemory(b + c)
    for first in range(0, o, b):
        held = range(first, min(first + b, o))
        for i in held:
            if i not in memory.where:
                memory.read(i)
        if pair is not None:
            for i in held:
                for j in range(i, held.stop):
                    pair(i, j)
        streamed = range(0)
        # Far slabs come first, so the last block belongs to the next batch.
        for start in reversed(range(held.stop, o, c)):
            for j in streamed:
                memory.drop(j)
            streamed = range(start, min(start + c, o))
            for j in streamed:
                memory.read(j)
            if pair is not None:
                for i in held:
                    for j in streamed:
                        pair(i, j)
        for i in held:
            memory.drop(i)
    return memory.reads


def closed_form_reads(o, m):
    d, b = o - m, m - 1
    if d <= 0:
        return o
    q = ceil(d / b)
    return o + q * d - b * q * (q - 1) // 2


def lower_bound(o, m):
    d = max(0, o - m)
    return o + ceil(d * (d + 1) / (2 * (m - 1)))


def true_optimum(o, m):
    """Breadth-first search over all whole-slab schedules."""
    bit = {}
    for n, (i, j) in enumerate(combinations(range(o), 2)):
        bit[i, j] = bit[j, i] = 1 << n
    complete = (1 << (o * (o - 1) // 2)) - 1
    start = tuple(range(m))
    covered = sum(bit[p] for p in combinations(start, 2))
    level, seen, loads = {(start, covered)}, {(start, covered)}, m
    while True:
        if any(done == complete for _, done in level):
            return loads
        following = set()
        for resident, done in level:
            for out in resident:
                rest = tuple(x for x in resident if x != out)
                for new in range(o):
                    if new in resident:
                        continue
                    now = done
                    for x in rest:
                        now |= bit[new, x]
                    state = (tuple(sorted(rest + (new,))), now)
                    if state not in seen:
                        seen.add(state)
                        following.add(state)
        level = following
        loads += 1


# Every pair is met exactly once with both slabs resident; reads match the sum.
for o in range(2, 13):
    for m in range(2, o + 2):
        counts = {}
        for b in range(1, m):
            for c in range(1, min(b, m - b) + 1):
                memory, met = SlabMemory(b + c), []

                def note(i, j):
                    assert i in memory.where and j in memory.where
                    met.append((i, j))

                counts[b, c] = run_batches(o, b, c, memory, note)
                assert sorted(met) == [(i, j) for i in range(o)
                                       for j in range(i, o)]
                assert counts[b, c] == o + sum(
                    max(0, o - k * b - c) for k in range(1, o + 1))
        assert min(counts.values()) == counts[m - 1, 1]

# The closed form and the half-read guarantee, against counted reads.
for o in range(2, 61):
    for m in range(2, o + 1):
        counted = run_batches(o, m - 1, 1)
        assert counted == closed_form_reads(o, m)
        d, b = o - m, m - 1
        bare_bound = o + d * (d + 1) / (2 * b)
        assert bare_bound <= counted + 1e-9
        assert counted - bare_bound < o / 2
        if d > 0:
            r = d - (ceil(d / b) - 1) * b
            gap = (d * (b - 1) + r * (b - r)) / (2 * b)
            assert abs(counted - bare_bound - gap) < 1e-9

print("Small cases: slab reads (bound, true optimum, batch scheme)")
for o, m in ((5, 3), (6, 3), (6, 4)):
    best, scheme = true_optimum(o, m), run_batches(o, m - 1, 1)
    assert lower_bound(o, m) <= best <= scheme
    print(f"  o={o}, m={m}: {lower_bound(o, m)}, {best}, {scheme}")

# Large-size law and the cost of an even split.
o, m = 20000, 400
large_best = run_batches(o, m - 1, 1)
large_even = run_batches(o, m // 2, m // 2)
large_law = o * o / (2 * m) + o / 2
assert abs(large_best / large_law - 1) < 0.01   # corrections of order 1/m
assert 1.9 < large_even / large_best < 2.0
print(f"Large case o={o}, m={m}: counted reads = {large_best} slabs")
print(f"  law o^2/(2m)+o/2 = {large_law:.0f} slabs")
print(f"  even split / best split = {large_even / large_best:.3f}")

# Real tensor: silane, all occupied orbitals correlated.
bond = 1.48
h = bond / np.sqrt(3.0)
corners = [(h, h, h), (h, -h, -h), (-h, h, -h), (-h, -h, h)]
mol = gto.M(atom=[("Si", (0, 0, 0))] + [("H", x) for x in corners],
            basis="def2-svp", unit="Angstrom", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged
o = mol.nelectron // 2
occ, vir = mf.mo_coeff[:, :o], mf.mo_coeff[:, o:]
e_occ, e_vir = mf.mo_energy[:o], mf.mo_energy[o:]
v = len(e_vir)
aux = df.addons.make_auxmol(mol, "def2-svp-ri")
metric = aux.intor("int2c2e")
three = df.incore.aux_e2(mol, aux, intor="int3c2e", aosym="s1")
three = np.einsum("mnP,mi,na->iaP", three, occ, vir, optimize=True)
X = three.shape[2]
chol = np.linalg.cholesky(metric)
disk = sla.solve_triangular(chol, three.reshape(o * v, X).T, lower=True)
disk = np.ascontiguousarray(disk.T).reshape(o, v, X)

# Unbatched reference: metric solved directly, all ordered pairs summed.
flat = three.reshape(o * v, X)
eri = (flat @ np.linalg.solve(metric, flat.T)).reshape(o, v, o, v)
gap4 = (e_occ[:, None, None, None] - e_vir[None, :, None, None]
        + e_occ[None, None, :, None] - e_vir[None, None, None, :])
e_full = np.sum(eri * (2 * eri - eri.transpose(0, 3, 2, 1)) / gap4)
e_conventional = mp.MP2(mf).kernel()[0]


def batched_energy(b, c):
    memory = SlabMemory(b + c, disk)
    V, work = np.empty((v, v)), np.empty((v, v))
    total = [0.0]

    def add_pair(i, j):
        np.dot(memory.slab(i), memory.slab(j).T, out=V)
        np.add.outer(e_vir, e_vir, out=work)
        np.subtract(e_occ[i] + e_occ[j], work, out=work)
        np.divide(V, work, out=work)
        value = (2 * np.einsum("ab,ab->", work, V)
                 - np.einsum("ab,ba->", work, V))
        total[0] += value if i == j else 2 * value

    reads = run_batches(o, b, c, memory, add_pair)
    return total[0], reads, memory.pool.nbytes + V.nbytes + work.nbytes


limit = 150e3
slab_bytes = 8 * v * X
m = int((limit - 16 * v * v) // slab_bytes)
assert 2 <= m < o
e_best, reads_best, used = batched_energy(m - 1, 1)
e_even, reads_even, _ = batched_energy(ceil(m / 2), m // 2)
e_two, reads_two, _ = batched_energy(1, 1)
assert used <= limit < used + slab_bytes
for energy in (e_best, e_even, e_two):
    assert abs(energy - e_full) < 1e-9
assert reads_best == closed_form_reads(o, m)
assert reads_two == closed_form_reads(o, 2)
assert abs(e_full - e_conventional) < 1e-3   # density-fitting error

print(f"SiH4: Si-H = {bond:.2f} angstrom, o={o}, v={v}, X={X}")
print(f"  slab = {slab_bytes / 1e3:.3f} kB, tensor = {o * slab_bytes / 1e3:.2f} kB")
print(f"  work arrays = {16 * v * v / 1e3:.3f} kB, limit = {limit / 1e3:.0f} kB")
print(f"  m = {m} slabs, b = {m - 1}, memory used = {used / 1e3:.2f} kB")
print(f"  reads: best {reads_best}, even split {reads_even}, m=2 {reads_two} slabs")
print(f"  full tensor reads, best split = {reads_best / o:.3f}")
print(f"  lower bound for any whole-slab schedule = {lower_bound(o, m)} slabs")
print(f"  batched RI-MP2 energy = {e_best:.8f} hartree")
print(f"  unbatched RI-MP2 energy = {e_full:.8f} hartree")
print(f"  conventional MP2 energy = {e_conventional:.8f} hartree")
print(f"  RI minus conventional = {(e_full - e_conventional) * 1e6:.2f} microhartree")

# Round model parameters.
o, v, X = 300, 2000, 7000
flop_rate, disk_rate = 1e12, 0.5e9
slab_gb, work_gb = 8 * v * X / 1e9, 16 * v * v / 1e9
tensor_gb = o * slab_gb


def slots_for(memory_gb):
    return int((memory_gb - work_gb) // slab_gb)


M = 4.0
m = slots_for(M)
b, d = m - 1, o - m
reads = run_batches(o, b, 1)
even = run_batches(o, ceil(m / 2), m // 2)
overlap = run_batches(o, m - 2, 2)
print(f"Model: o={o}, v={v}, X={X}, M={M:.0f} GB")
print(f"  slab = {slab_gb:.3f} GB, work = {work_gb:.3f} GB, tensor = {tensor_gb:.1f} GB")
print(f"  m = {m}, b = {b}, d = {d}, q = {ceil(d / b)}")
print(f"  best split: {reads} slabs = {reads / o:.3f} full reads")
print(f"  best traffic = {reads * slab_gb:.1f} GB")
print(f"  S^2/(2M)+S/2 = {tensor_gb**2 / (2 * M) + tensor_gb / 2:.1f} GB")
print(f"  lower bound for any whole-slab schedule = {lower_bound(o, m)} slabs")
print(f"  even split b={ceil(m / 2)}, c={m // 2}: {even} slabs, {even * slab_gb:.1f} GB")
print(f"  overlap split b={m - 2}, c=2: {overlap} slabs, {overlap * slab_gb:.1f} GB")
print("  M/GB   m    b   slab reads  full reads  traffic/GB")
for size in (1, 2, 4, 8, 16, 32, 36):
    n = slots_for(size)
    count = run_batches(o, n - 1, 1)
    assert count == closed_form_reads(o, n)
    print(f"  {size:4d} {n:4d} {min(n - 1, o):4d} {count:8d}"
          f" {count / o:12.3f} {count * slab_gb:11.1f}")

# Read time against arithmetic time; the threshold is tested by counted reads.
b_hide = 4 * flop_rate / (disk_rate * v)
many = 1000
for held in (2, 8):
    read_time = run_batches(many, held, 1) * 8 * v * X / disk_rate
    work_time = many * (many + 1) / 2 * 2 * v * v * X / flop_rate
    assert abs(read_time / work_time * held / b_hide - 1) < 0.02
arithmetic = o * (o + 1) / 2 * 2 * v * v * X / flop_rate
minimum_memory = run_batches(o, 1, 1)
print(f"Rates: {flop_rate / 1e12:.1f} Tflop/s, disk {disk_rate / 1e9:.1f} GB/s")
print(f"  threshold batch 4F/(beta v) = {b_hide:.1f} slabs")
print(f"  arithmetic time = {arithmetic:.0f} s")
print(f"  read time, best split = {reads * slab_gb * 1e9 / disk_rate:.0f} s")
print(f"  read time, overlap split = {overlap * slab_gb * 1e9 / disk_rate:.0f} s")
print(f"  m=2: {minimum_memory} slabs, read time = "
      f"{minimum_memory * slab_gb * 1e9 / disk_rate:.0f} s")
print("finished without a failed check")
```

Running it gives:

```
Small cases: slab reads (bound, true optimum, batch scheme)
  o=5, m=3: 7, 7, 7
  o=6, m=3: 9, 9, 10
  o=6, m=4: 7, 8, 8
Large case o=20000, m=400: counted reads = 511225 slabs
  law o^2/(2m)+o/2 = 510000 slabs
  even split / best split = 1.937
SiH4: Si-H = 1.48 angstrom, o=9, v=29, X=118
  slab = 27.376 kB, tensor = 246.38 kB
  work arrays = 13.456 kB, limit = 150 kB
  m = 4 slabs, b = 3, memory used = 122.96 kB
  reads: best 16, even split 18, m=2 37 slabs
  full tensor reads, best split = 1.778
  lower bound for any whole-slab schedule = 14 slabs
  batched RI-MP2 energy = -0.12473142 hartree
  unbatched RI-MP2 energy = -0.12473142 hartree
  conventional MP2 energy = -0.12492710 hartree
  RI minus conventional = 195.68 microhartree
Model: o=300, v=2000, X=7000, M=4 GB
  slab = 0.112 GB, work = 0.064 GB, tensor = 33.6 GB
  m = 35, b = 34, d = 265, q = 8
  best split: 1468 slabs = 4.893 full reads
  best traffic = 164.4 GB
  S^2/(2M)+S/2 = 157.9 GB
  lower bound for any whole-slab schedule = 1337 slabs
  even split b=18, c=17: 2385 slabs, 267.1 GB
  overlap split b=33, c=2: 1497 slabs, 167.7 GB
  M/GB   m    b   slab reads  full reads  traffic/GB
     1    8    7     6537       21.790       732.1
     2   17   16     2946        9.820       330.0
     4   35   34     1468        4.893       164.4
     8   70   69      806        2.687        90.3
    16  142  141      475        1.583        53.2
    32  285  284      315        1.050        35.3
    36  320  300      300        1.000        33.6
Rates: 1.0 Tflop/s, disk 0.5 GB/s
  threshold batch 4F/(beta v) = 4.0 slabs
  arithmetic time = 2528 s
  read time, best split = 329 s
  read time, overlap split = 335 s
  m=2: 44851 slabs, read time = 10047 s
finished without a failed check
```
